# Depolarisation field and single-domain critical thickness of a ferroelectric capacitor

**Conventions and premises for all problems.** I take a flat capacitor: electrode A, a ferroelectric film of thickness $d$, electrode B. Field $E$, polarisation $P$ and displacement $D$ count as positive from A to B, and $V$ is the potential of A minus that of B. There is no free charge between the electrodes, so $D$ is uniform there and equals the free charge per area on A. The two interfaces are alike, so no built-in voltage appears. The polarisation is uniform: I exclude domains and gradients by assumption.

In the film I split off a linear background of relative permittivity $\varepsilon_b$:
$$D=\varepsilon_0\varepsilon_bE+P .$$
The rest follows a Landau free energy per volume $f=\alpha P^2+\beta P^4$ with $\alpha<0$ and $\beta>0$, so that
$$E=\frac{df}{dP}=2\alpha P+4\beta P^3 .$$
The zero-field polarisation of the film material is then $P_s=\sqrt{|\alpha|/(2\beta)}$. Strain and temperature are fixed, and their effect sits inside $\alpha$ and $\beta$.

## Problem 1. One capacitance for everything that is not ferroelectric

*Each interface has a dead layer of thickness $t$ and permittivity $\varepsilon_i$. Behind it the metal, of permittivity $\varepsilon_m$, holds its charge in a layer that decays exponentially with screening length $\lambda$. What voltage do both interfaces take at displacement $D$?*

**Solution.** The dead layer carries the field $D/(\varepsilon_0\varepsilon_i)$ and drops $Dt/(\varepsilon_0\varepsilon_i)$. In the metal, at depth $x$, the part of the charge lying deeper gives the displacement $De^{-x/\lambda}$. The drop is
$$\int_0^\infty\frac{D}{\varepsilon_0\varepsilon_m}e^{-x/\lambda}\,dx=\frac{D\lambda}{\varepsilon_0\varepsilon_m}.$$
Both interfaces together take $D/C_i$, with
$$\frac1{C_i}=\frac{2t}{\varepsilon_0\varepsilon_i}+\frac{2\lambda}{\varepsilon_0\varepsilon_m}.$$
So $C_i$ is a capacitance per area that covers both sides. A semiconductor stack can take the same place if its charge is proportional to its voltage over the range used. Since the two terms enter as a sum, a value of $C_i$ alone cannot tell a dead layer from metal screening.

## Problem 2. The depolarisation field

*The electrodes are short-circuited and the film has polarisation $P$. Find $E$.*

**Solution.** The voltages add up to zero:
$$Ed+\frac{\varepsilon_0\varepsilon_bE+P}{C_i}=0 .$$
I multiply by $C_i$ and collect $E$:
$$\boxed{E_{\rm dep}=-\frac{P}{K}},\qquad K=\varepsilon_0\varepsilon_b+C_id .$$
The field opposes $P$, and it vanishes for $C_i\to\infty$.

I have to watch which permittivity goes with which polarisation. Here $P$ is the actual polarisation in the film, and its partner is $\varepsilon_b$. Alternatively I can linearise the film law about its zero-field state, $D\approx P_s+\varepsilon_0\varepsilon_FE$. The same algebra then gives
$$E_{\rm dep}\approx-\frac{P_s}{\varepsilon_0\varepsilon_F+C_id},\qquad \varepsilon_0\varepsilon_F=\varepsilon_0\varepsilon_b+\frac1{4|\alpha|}.$$
The last term comes from $dE/dP=2\alpha+12\beta P^2$, which equals $4|\alpha|$ at $P=P_s$. Now the partner of $\varepsilon_F$ is the fixed number $P_s$. Putting $\varepsilon_F$ next to the actual $P$ would count the ferroelectric response twice.

## Problem 3. The shifted Landau coefficient and the critical thickness

*Find the energy at short circuit as a function of $P$, and the thickness below which uniform polarisation is lost.*

**Solution.** At $V=0$ the external circuit does no work, so the stable state minimises the stored free energy. Per film volume, the electrostatic part consists of the background energy and the interface energy:
$$\frac{\varepsilon_0\varepsilon_bE^2}{2}+\frac{D^2}{2C_id}.$$
With $E=-P/K$ the displacement is $D=P\,C_id/K$. The sum becomes
$$\frac{P^2}{2K^2}\left(\varepsilon_0\varepsilon_b+C_id\right)=\frac{P^2}{2K}.$$
The total energy per volume is therefore $\alpha_{\rm eff}P^2+\beta P^4$ with
$$\boxed{\alpha_{\rm eff}=\alpha+\frac{1}{2(\varepsilon_0\varepsilon_b+C_id)}} .$$
For $\alpha_{\rm eff}\ge0$ the sole minimum is $P=0$. For $\alpha_{\rm eff}<0$ there are two minima at $P=\pm P_0$, with $P_0^2=|\alpha_{\rm eff}|/(2\beta)$. The border is $K=1/(2|\alpha|)$, which means
$$\boxed{d_c=\frac1{C_i}\left(\frac1{2|\alpha|}-\varepsilon_0\varepsilon_b\right)} .$$
This is a positive thickness if $2|\alpha|\varepsilon_0\varepsilon_b<1$, which I assume from here on. Otherwise $\alpha_{\rm eff}$ is negative for every $d>0$, and there is no critical thickness.

Written with $d_c$, the remanent polarisation is
$$P_0^2=P_s^2\,\frac{d-d_c}{d+\varepsilon_0\varepsilon_b/C_i}\qquad(d>d_c),$$
so it goes to zero continuously at $d_c$.

## Problem 4. Where is the depolarisation field strongest?

*$P_0$ falls as the film gets thinner, while $1/K$ rises. Find the thickness at which $|E_{\rm dep}|$ peaks, and say what happens below it.*

**Solution.** The remanent state obeys the film law, so $E_{\rm dep}=2\alpha P_0+4\beta P_0^3$. As $d$ decreases, $P_0$ runs down this curve from $P_s$ to zero. The curve has its minimum where $2\alpha+12\beta P_0^2=0$, that is at $P_0=P_s/\sqrt3$. The largest magnitude is
$$E_t=\frac{4}{3\sqrt3}|\alpha|P_s ,$$
which is the turning field of the film without interfaces. To find the thickness I insert $P_0^2=|\alpha_{\rm eff}|/(2\beta)$ into the slope:
$$\chi\equiv\frac{dE}{dP}=2\alpha+6|\alpha_{\rm eff}|=4|\alpha|-\frac3K .$$
It vanishes at $K=3/(4|\alpha|)$, so
$$d_n=\frac1{C_i}\left(\frac3{4|\alpha|}-\varepsilon_0\varepsilon_b\right)>d_c .$$
For $d_c<d<d_n$ I have $-2|\alpha|<\chi<0$. The film slope is
$$\frac{dE}{dD}=\frac{\chi}{1+\varepsilon_0\varepsilon_b\chi},$$
and its denominator is positive because $2|\alpha|\varepsilon_0\varepsilon_b<1$. The film thus has a negative differential capacitance in this window. The state is nevertheless a minimum of the total energy of Problem 3: the interface capacitance stabilises it against uniform changes of $P$.

## Problem 5. The sheared loop

*Apply a voltage $V$. How does the loop change, and at what voltage does a uniform film switch?*

**Solution.** The voltages add to
$$\boxed{V=d\,E(D)+\frac{D}{C_i}} .$$
Every point of the interface-free curve moves along the voltage axis by $D/C_i$ at fixed $D$. Points with $D=0$ stay where they are.

For the switching voltage I write the same sum in terms of $P$:
$$V=\left(d+\frac{\varepsilon_0\varepsilon_b}{C_i}\right)\left(2\alpha_{\rm eff}P+4\beta P^3\right).$$
This has the form of the film law with $\alpha_{\rm eff}$ in place of $\alpha$. For $d>d_c$ it turns at $P=\pm P_0/\sqrt3$, where the magnitude of the voltage is
$$V_t=\left(d+\frac{\varepsilon_0\varepsilon_b}{C_i}\right)\frac{4}{3\sqrt3}\,|\alpha_{\rm eff}|P_0 .$$
Both $P_0$ and $V_t$ vanish at $d_c$, so the loop closes there.

## Problem 6. What does the intercept of $1/C$ against thickness measure?

*A set of films differs in $d$ alone. $C=dD/dV$ is the reversible small-signal capacitance per area. Under which condition is the intercept equal to $1/C_i$?*

**Solution.** I differentiate the boxed voltage sum:
$$\frac1C=d\,\frac{dE}{dD}+\frac1{C_i}.$$
This is a straight line in $d$ with intercept $1/C_i$ if $dE/dD$ is the same in all films. Since $2|\alpha|\varepsilon_0\varepsilon_b<1$, $D$ increases steadily with $P$, and $E(D)$ is a single-valued material law. Equal $D$ therefore secures equal slopes.

A convenient choice is $D=P_s$. There $E=0$, and the voltage is $P_s/C_i$ for every thickness. The upper branches of all the loops cross at this point, so I can find it without knowing $C_i$. The slope of the line at the crossing is
$$s=\frac{4|\alpha|}{1+4|\alpha|\varepsilon_0\varepsilon_b}\quad\Rightarrow\quad|\alpha|=\frac{s}{4(1-s\,\varepsilon_0\varepsilon_b)} .$$

My first idea had been to measure at zero bias in the remanent state. That fails, because the remanent polarisation depends on $d$. With $\chi=4|\alpha|-3/K$ from Problem 4, expansion for large $d$ gives a line of the same slope $s$, but with the intercept
$$\frac1{C_i}\left[1-\frac{3}{(1+4|\alpha|\varepsilon_0\varepsilon_b)^2}\right].$$
The second term is the softening of the film by its own depolarisation field. It can even make the intercept negative.

## Problem 7. PZT between platinum electrodes

*Four PZT films with platinum on both sides are 50 nm, 100 nm, 150 nm and 200 nm thick. Their loops cross at 1.32 V and 40 µC/cm². At the crossing, the capacitances per area are 4.42, 2.38, 1.63 and 1.24 µF/cm². These are made-up readings for a model capacitor. Find $C_i$, $d_c$ and the remanent states of films 20 nm, 50 nm and 100 nm thick.*

**Solution.** I take the background permittivity as $\varepsilon_b=$ 10, an assumed parameter of the model.

**The line.** Let $y_n$ be the four values of $1/C$ at thickness $nh$, with $h=$ 50 nm. Least squares with equal weights gives
$$s=\frac{3(y_4-y_1)+y_3-y_2}{10h},\qquad i=y_1+\frac{y_2-y_4}{2}$$
for slope and intercept. The results are $s=$ 3.87 × 10⁸ V m/C and $i=$ 0.0331 cm²/µF. Hence
$$C_i=1/i=\ 30.2\ \text{µF/cm}^2 .$$
The crossing point gives a second value, $P_s/V=$ 30.3 µF/cm², which agrees within one percent.

**The Landau coefficients.** The slope gives $|\alpha|=$ 1.00 × 10⁸ V m/C. With the crossing charge as $P_s$, I get $\beta=|\alpha|/(2P_s^2)=$ 3.13 × 10⁸ V m⁵/C³.

**The critical thickness.** Inserting these values,
$$d_c=\ 16.2\ \text{nm},\qquad d_n=\ 24.5\ \text{nm}.$$

**The remanent states.** From $P_0$ and $E_{\rm dep}=-P_0/K$:

| $d$ (nm) | $P_0$ (µC/cm²) | $E_{\rm dep}$ (kV/cm) | linearised $E_{\rm dep}$ (kV/cm) |
|---|---|---|---|
| 20 | 17.2 | −281 | −464 |
| 50 | 32.8 | −216 | −226 |
| 100 | 36.6 | −121 | −122 |

The last column uses $P_s$ and $\varepsilon_F$ from Problem 2. It is within two percent of the full result for the thickest film of the table, but more than one and a half times too large for the thinnest. That film lies between $d_c$ and $d_n$, so it sits on the negative-capacitance part of the film law, far from the state about which I linearised.

**The loop.** The 100 nm film switches uniformly at $V_t=$ 2.36 V. Without the interfaces it would switch at $E_td=$ 3.08 V, so here the shear lowers the switching voltage.

**The zero-bias trap.** For these parameters, the large-thickness line through remanent capacitances would have an intercept of −1.80 times $1/C_i$. Its sign is wrong, so it cannot be taken as $1/C_i$.

**Reading $d_c$ straight from the plot.** Eliminating $\alpha$ and $C_i$ gives
$$d_c=\frac{2i}{s}-3\varepsilon_0\varepsilon_b\,i .$$
The fitted line cuts the thickness axis at $-i/s$. The single-domain critical thickness is thus less than twice the distance of this cut from the origin, for any positive $\varepsilon_b$. Here that bound is 17.1 nm, and it does not depend on the assumed background permittivity.